# Which Energy Do Fermi-Smeared Forces Belong To? A Two-Level Model: a numerical check

```python
"""
Result under test: with Fermi-Dirac occupations of width sigma at fixed electron
number, the Hellmann-Feynman force equals -dF/dx, where F = E - sigma*S.
It differs from the gradient of the extrapolated energy E0 = (E + F)/2:
    force = -dE0/dx + (sigma/2) dS/dx.
Symbols: x hop coordinate (nm); E energy (eV); S dimensionless entropy, both spins;
d(x) difference of the two site levels, t their coupling, gap = sqrt(d^2 + 4 t^2);
V(x) background energy; U mean-field repulsion; mu chemical potential.
Model parameters are round values in the rough regime of a vacancy hop in nickel.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import entr, expit

HOP = 0.25            # nm
LEVEL_SPLIT = 0.8     # eV
COUPLING = 0.05       # eV
BACKGROUND = 0.5      # eV
SIGMA = 0.1           # eV
TEMPERATURE = 1000.0  # K
MASS_U = 58.69        # atomic mass of nickel, u
MID = HOP / 2
KT = constants.k * TEMPERATURE / constants.e


def hamiltonian(x):
    d = LEVEL_SPLIT * np.cos(np.pi * x / HOP)
    return np.array([[-d / 2, COUPLING], [COUPLING, d / 2]])


def hamiltonian_slope(x):
    dd = -LEVEL_SPLIT * np.pi / HOP * np.sin(np.pi * x / HOP)
    return np.diag([-dd / 2, dd / 2])


def solve(x, sigma=SIGMA, number=2.0, repulsion=0.0, tilt=0.0):
    """Self-consistent smeared state: energies, entropy and Hellmann-Feynman force."""
    h = hamiltonian(x)

    def state(n1):
        sites = np.array([n1, number - n1])
        e, c = np.linalg.eigh(h + np.diag(repulsion * sites))
        mu = brentq(lambda m: 2 * expit((m - e) / sigma).sum() - number,
                    e[0] - 40 * sigma, e[1] + 40 * sigma, xtol=1e-15)
        f = expit((mu - e) / sigma)
        return e, mu, f, 2 * (c * f) @ c.T

    n1 = number / 2
    if repulsion:
        n1 = brentq(lambda n: state(n)[3][0, 0] - n, 0.0, number, xtol=1e-15)
    e, mu, f, density = state(n1)
    background = BACKGROUND * np.sin(np.pi * x / HOP) ** 2 + tilt * x
    background_slope = (BACKGROUND * np.pi / HOP * np.sin(2 * np.pi * x / HOP)
                        + tilt)
    energy = (np.sum(density * h) + background
              + repulsion / 2 * np.sum(np.diag(density) ** 2))
    entropy = 2 * np.sum(entr(f) + entr(1 - f))
    free = energy - sigma * entropy
    force = -np.sum(density * hamiltonian_slope(x)) - background_slope
    return {"E": energy, "S": entropy, "F": free, "E0": (energy + free) / 2,
            "force": force, "e": e, "mu": mu, "f": f}


def derivative(function, x, step=1e-4):
    """Fourth-order central difference."""
    return (8 * (function(x + step) - function(x - step))
            - function(x + 2 * step) + function(x - 2 * step)) / (12 * step)


def gap(x):
    e = np.linalg.eigvalsh(hamiltonian(x))
    return e[1] - e[0]


def zero_smearing(x):
    """Both electrons in the lower level."""
    return (2 * np.linalg.eigvalsh(hamiltonian(x))[0]
            + BACKGROUND * np.sin(np.pi * x / HOP) ** 2)


def barrier(key, **options):
    return solve(MID, **options)[key] - solve(0.0, **options)[key]


# Force against finite differences, also with moving mu and self-consistency
for options in ({}, {"sigma": 0.05},
                {"number": 1.3, "repulsion": 0.2, "tilt": 0.4}):
    width = options.get("sigma", SIGMA)
    for x in (0.06, 0.09, 0.11):
        now = solve(x, **options)
        slope = {key: derivative(lambda q: solve(q, **options)[key], x)
                 for key in ("E", "F", "E0", "S", "f")}
        assert abs(now["force"] + slope["F"]) < 1e-6
        heat = 2 * np.sum((now["e"] - now["mu"]) * slope["f"])
        assert abs(width * slope["S"] - heat) < 1e-6
        assert abs(now["force"] + slope["E0"] - width * slope["S"] / 2) < 1e-6
        assert abs(now["force"] + slope["E0"]) > 1e-4
        assert abs(now["force"] + slope["E"]) > 1e-4

# Closed form of the mismatch along the whole path
path = np.linspace(0.0, MID, 126)
mismatch = np.array([solve(x)["force"] + derivative(lambda q: solve(q)["E0"], x)
                     for x in path])
gap_slope = np.array([derivative(gap, x) for x in path])
reduced = np.array([gap(x) for x in path]) / (2 * SIGMA)
closed = -gap_slope * reduced / (4 * np.cosh(reduced / 2) ** 2)
assert np.max(np.abs(mismatch - closed)) < 1e-6

# Largest mismatch per unit gap slope: located from the entropy itself
y_peak = brentq(lambda y: y * np.tanh(y / 2) - 1, 0.5, 3.0)
peak_ratio = y_peak / (4 * np.cosh(y_peak / 2) ** 2)


def level_entropy(energy, sigma):
    return entr(expit(-energy / sigma)) + entr(expit(energy / sigma))


for width in (0.2, 0.02):
    def entropy_slope(g):
        return width / 2 * derivative(lambda q: 4 * level_entropy(q / 2, width),
                                      g, 1e-3 * width)
    best = minimize_scalar(entropy_slope, bounds=(0.5 * width, 8 * width),
                           method="bounded", options={"xatol": 1e-8})
    assert abs(-best.fun - peak_ratio) < 1e-6
    assert abs(best.x / (2 * width) - y_peak) < 1e-3

# Work against the force up to the saddle: the barrier of F, not of E0
work = quad(lambda x: -solve(x)["force"], 0.0, MID, epsabs=1e-10)[0]
barrier_F, barrier_E0, barrier_E = (barrier(k) for k in ("F", "E0", "E"))
barrier_zero = zero_smearing(MID) - zero_smearing(0.0)
assert abs(work - barrier_F) < 1e-8
assert abs(work - barrier_E0) > 0.01
for key in ("F", "E0", "E"):
    assert abs(barrier(key, sigma=0.005) - barrier_zero) < 1e-4

# Asymmetric hop: zero force marks the saddle of F
TILT = 1.0  # eV/nm
window = (0.105, 0.145)
zero_force = brentq(lambda x: solve(x, tilt=TILT)["force"], *window, xtol=1e-13)
saddle = {key: minimize_scalar(lambda x: -solve(x, tilt=TILT)[key], bounds=window,
                               method="bounded", options={"xatol": 1e-10}).x
          for key in ("F", "E0")}
assert abs(zero_force - saddle["F"]) < 1e-6
assert abs(zero_force - saddle["E0"]) > 1e-4
residual = solve(saddle["E0"], tilt=TILT)["force"]

# Continuous spectrum: half-filled chain as a sum of two-level pairs
HALF_WIDTH = 2.0  # eV
fraction = (np.arange(4000) + 0.5) / 4000


def chain(half_width, sigma):
    """E, F, E0 per pair of levels +-half_width*sin(pi*s/2), s uniform in (0,1)."""
    u = half_width * np.sin(np.pi * fraction / 2)
    energy = 2 * np.mean(u * expit(-u / sigma) - u * expit(u / sigma))
    free = energy - sigma * 4 * np.mean(level_entropy(u, sigma))
    return energy, free, (energy + free) / 2


chain_zero = -4 * HALF_WIDTH / np.pi
wide, narrow = (np.array(chain(HALF_WIDTH, s)) - chain_zero for s in (0.04, 0.02))
orders = np.log2(np.abs(wide / narrow))
assert np.allclose(orders, [2, 2, 4], atol=0.03)
chain_error = np.array(chain(HALF_WIDTH, SIGMA)) - chain_zero
# Levels scale with the half-width, so the Hellmann-Feynman force is -E/half-width
chain_force = -chain(HALF_WIDTH, SIGMA)[0] / HALF_WIDTH
chain_F_slope = derivative(lambda w: chain(w, SIGMA)[1], HALF_WIDTH, 1e-3)
chain_E0_slope = derivative(lambda w: chain(w, SIGMA)[2], HALF_WIDTH, 1e-3)
assert abs(chain_force + chain_F_slope) < 1e-8
force_error = chain_force - 4 / np.pi
E0_slope_error = -chain_E0_slope - 4 / np.pi
predicted = -2 * np.pi / 3 * (SIGMA / HALF_WIDTH) ** 2
assert abs(force_error / predicted - 1) < 0.03
assert abs(E0_slope_error) < 0.1 * abs(force_error)


# Neglected effects
def broadened_entropy(x, half_width, offset):
    """Lorentzian levels in a host with flat density of states and fixed mu."""
    angle = np.pi * ((np.arange(20000) + 0.5) / 20000 - 0.5)
    return sum(2 * np.mean(level_entropy(e - offset + half_width * np.tan(angle),
                                         SIGMA))
               for e in np.linalg.eigvalsh(hamiltonian(x)))


assert abs(broadened_entropy(0.1, 1e-5, 0.0) - solve(0.1)["S"]) < 1e-3
BROADENING, OFFSET, REPULSION = 0.3, 0.2, 0.2  # eV
host_gap = [SIGMA / 2 * (broadened_entropy(MID, BROADENING, o)
                         - broadened_entropy(0.0, BROADENING, o))
            for o in (0.0, OFFSET)]
charge_gap = (barrier("E0", repulsion=REPULSION)
              - barrier("F", repulsion=REPULSION))
mass = MASS_U * constants.atomic_mass
curvature = derivative(lambda x: -solve(x)["force"], MID)  # eV/nm^2
assert curvature < 0
omega = np.sqrt(-curvature * constants.e * 1e18 / mass)
quantum = constants.hbar * omega / constants.e
wigner = 1 + (quantum / KT) ** 2 / 24
speed = np.sqrt(constants.k * TEMPERATURE / mass)  # m/s
hbar_speed = constants.hbar / constants.e * speed * 1e9  # eV nm
landau_zener = np.exp(-2 * np.pi * COUPLING ** 2
                      / (hbar_speed * LEVEL_SPLIT * np.pi / HOP))

print(f"Hop length {HOP} nm, level split D {LEVEL_SPLIT} eV, coupling t {COUPLING} eV")
print(f"Background barrier {BACKGROUND} eV, smearing sigma {SIGMA} eV, N = 2")
print(f"Temperature of use {TEMPERATURE:.0f} K, kT = {KT:.5f} eV")
for name, x in (("start", 0.0), ("saddle", MID)):
    s = solve(x)
    print(f"{name}: gap {gap(x):.5f} eV, lower f {s['f'][0]:.5f}, S {s['S']:.5f}")
    print(f"  E {s['E']:.5f}, F {s['F']:.5f}, E0 {s['E0']:.5f},"
          f" E(0) {zero_smearing(x):.5f} eV")
print(f"Barrier of F  {barrier_F:.5f} eV")
print(f"Work against the force to the saddle {work:.5f} eV")
print(f"Barrier of E0 {barrier_E0:.5f} eV")
print(f"Barrier of E  {barrier_E:.5f} eV")
print(f"Barrier of E(0), true zero smearing {barrier_zero:.5f} eV")
print(f"Barrier E0 minus F {barrier_E0 - barrier_F:.5f} eV")
print(f"Rate factor exp(difference/kT) {np.exp((barrier_E0 - barrier_F) / KT):.3f}")
for width in (0.2, 0.1, 0.05, 0.025):
    values = [barrier(k, sigma=width) for k in ("F", "E0", "E")]
    print(f"sigma {width:.3f} eV: barriers F, E0, E = "
          + ", ".join(f"{v:.5f}" for v in values) + " eV")
i = int(np.argmax(np.abs(mismatch)))
force_here = solve(path[i])["force"]
print(f"Largest force mismatch on path grid at x = {path[i]:.3f} nm")
print(f"  gap {gap(path[i]):.5f} eV, gap slope {gap_slope[i]:.4f} eV/nm,"
      f" y {reduced[i]:.4f}")
print(f"  Hellmann-Feynman force {force_here:.4f} eV/nm")
print(f"  -dE0/dx {force_here - mismatch[i]:.4f} eV/nm")
print(f"  -dE(0)/dx {-derivative(zero_smearing, path[i]):.4f} eV/nm")
print(f"  force minus (-dE0/dx) {mismatch[i]:.4f} eV/nm")
print(f"Universal peak: y = {y_peak:.5f}, mismatch/|gap slope| = {peak_ratio:.5f}")
print(f"Tilted path, tilt {TILT} eV/nm: zero force at {zero_force:.6f} nm")
print(f"  saddle of F {saddle['F']:.6f} nm, saddle of E0 {saddle['E0']:.6f} nm")
print(f"  force left at saddle of E0 {residual:.4f} eV/nm")
print(f"Chain: half-width {HALF_WIDTH} eV, E(0) {chain_zero:.6f} eV per pair")
print(f"  errors at sigma {SIGMA} eV: E {chain_error[0]:.3e},"
      f" F {chain_error[1]:.3e}, E0 {chain_error[2]:.3e} eV")
print("  observed orders in sigma, E, F, E0: "
      + ", ".join(f"{v:.3f}" for v in orders))
print(f"  force error {force_error:.3e}, leading formula {predicted:.3e} (eV/eV)")
print(f"  error of -dE0/dW {E0_slope_error:.3e} (eV/eV)")
print("Neglected effects (E0 minus F barrier where an energy gap is given):")
print(f"  host broadening, half-width {BROADENING} eV: {host_gap[0]:.5f} eV")
print(f"  same with Fermi level offset {OFFSET} eV: {host_gap[1]:.5f} eV")
print(f"  rate factor with broadening, no offset {np.exp(host_gap[0] / KT):.3f}")
print(f"  mean-field repulsion U {REPULSION} eV: {charge_gap:.5f} eV")
print(f"  F barrier at sigma = kT: {barrier('F', sigma=KT):.5f} eV")
print(f"  nickel mass {MASS_U} u, barrier quantum {1000 * quantum:.2f} meV")
print(f"  Wigner tunnelling factor {wigner:.5f}")
print(f"  at thermal speed {speed:.1f} m/s: Landau-Zener jump chance per electron {landau_zener:.2e}")
print("all tests passed")
```

Printed output:

```
Hop length 0.25 nm, level split D 0.8 eV, coupling t 0.05 eV
Background barrier 0.5 eV, smearing sigma 0.1 eV, N = 2
Temperature of use 1000 K, kT = 0.08617 eV
start: gap 0.80623 eV, lower f 0.98256, S 0.35168
  E -0.77810, F -0.81327, E0 -0.79568, E(0) -0.80623 eV
saddle: gap 0.10000 eV, lower f 0.62246, S 2.65139
  E 0.47551, F 0.21037, E0 0.34294, E(0) 0.40000 eV
Barrier of F  1.02363 eV
Work against the force to the saddle 1.02363 eV
Barrier of E0 1.13862 eV
Barrier of E  1.25361 eV
Barrier of E(0), true zero smearing 1.20623 eV
Barrier E0 minus F 0.11499 eV
Rate factor exp(difference/kT) 3.798
sigma 0.200 eV: barriers F, E0, E = 0.84554, 0.97487, 1.10420 eV
sigma 0.100 eV: barriers F, E0, E = 1.02363, 1.13862, 1.25361 eV
sigma 0.050 eV: barriers F, E0, E = 1.14364, 1.20157, 1.25951 eV
sigma 0.025 eV: barriers F, E0, E = 1.19353, 1.21180, 1.23007 eV
Largest force mismatch on path grid at x = 0.096 nm
  gap 0.30216 eV, gap slope -8.8636 eV/nm, y 1.5108
  Hellmann-Feynman force -9.8428 eV/nm
  -dE0/dx -11.8263 eV/nm
  -dE(0)/dx -13.0483 eV/nm
  force minus (-dE0/dx) 1.9835 eV/nm
Universal peak: y = 1.54340, mismatch/|gap slope| = 0.22387
Tilted path, tilt 1.0 eV/nm: zero force at 0.127470 nm
  saddle of F 0.127470 nm, saddle of E0 0.126910 nm
  force left at saddle of E0 -0.2262 eV/nm
Chain: half-width 2.0 eV, E(0) -2.546479 eV per pair
  errors at sigma 0.1 eV: E 1.057e-02, F -1.050e-02, E0 3.172e-05 eV
  observed orders in sigma, E, F, E0: 2.002, 2.001, 4.008
  force error -5.283e-03, leading formula -5.236e-03 (eV/eV)
  error of -dE0/dW 4.937e-05 (eV/eV)
Neglected effects (E0 minus F barrier where an energy gap is given):
  host broadening, half-width 0.3 eV: 0.02406 eV
  same with Fermi level offset 0.2 eV: 0.01399 eV
  rate factor with broadening, no offset 1.322
  mean-field repulsion U 0.2 eV: 0.07587 eV
  F barrier at sigma = kT: 1.05619 eV
  nickel mass 58.69 u, barrier quantum 16.99 meV
  Wigner tunnelling factor 1.00162
  at thermal speed 376.4 m/s: Landau-Zener jump chance per electron 1.82e-03
all tests passed
```
